\section*{The lowest excitation of free xenon, radon and oganesson atoms}

\section{A closed shell that becomes easier to open}

A free xenon atom ends in a filled $5p$ shell, radon in a filled $6p$ shell and oganesson in a filled $7p$ shell. The lowest excitation moves one $np$ electron into the empty $(n+1)s$ orbital. Its energy falls down the group, and by more than a nonrelativistic calculation gives. The question is how much of the fall is ordinary shell structure, how much comes from the relativistic binding of the $s$ electron, and how much from spin-orbit coupling in the $p$ shell.

The subject here is the free atom. Solids are not treated, and an atomic excitation energy is not a band gap: nothing below should be read as a statement about a crystal. Formulas are in Hartree atomic units and energies are quoted in eV.

\section{A back-of-envelope estimate}

Let $I$ be the energy needed to remove an $np$ electron, and let $B$ be the energy released when the resulting ion captures an electron into $(n+1)s$. Removal followed by capture leaves the excited atom, so its energy above the ground state is
\begin{equation}
X=I-B. \label{cycle}
\end{equation}
This is energy conservation and holds in any model that uses one energy function for all three states.

The captured electron moves mostly outside an ion of charge one. Its binding can be written in hydrogenic form,
\begin{equation}
B=\frac{1}{2\nu^2}\ \text{hartree}=\frac{13.6\ \text{eV}}{\nu^2}, \label{nu}
\end{equation}
where the effective quantum number $\nu$ absorbs what happens inside the core. As a rough guess take $\nu=2$ for all three atoms, so that $B\approx3.4$ eV.

Spin-orbit coupling splits the $p$ shell into two $p_{1/2}$ and four $p_{3/2}$ states. To first order the centre of the six levels stays in place. If the splitting is $\Delta$, the upper level $p_{3/2}$ rises by $\Delta/3$ and the lower falls by $2\Delta/3$, since $4\cdot\Delta/3=2\cdot2\Delta/3$. The easiest electron to remove is then a $p_{3/2}$ electron, and
\begin{equation}
X\approx I_{\rm nr}-\frac{\Delta}{3}-3.4\ \text{eV}, \label{envelope}
\end{equation}
with $I_{\rm nr}$ the nonrelativistic ionization energy. The density-functional calculation described below gives $I_{\rm nr}=12.72$, $11.95$ and $11.08$ eV for Xe, Rn and Og, and $\Delta=1.27$, $3.64$ and $9.38$ eV. Hence
\begin{align}
X_{\rm Xe}&\approx12.72-0.42-3.40=8.9\ \text{eV},\\
X_{\rm Rn}&\approx11.95-1.21-3.40=7.3\ \text{eV},\\
X_{\rm Og}&\approx11.08-3.13-3.40=4.6\ \text{eV}.
\end{align}
The full calculation gives $8.41$, $6.87$ and $4.64$ eV. The estimate is closest for oganesson, where a first-order treatment of spin-orbit coupling has least right to succeed. The controlled derivation shows why: two errors of about 1.1 eV cancel.

\section{Separating spin-orbit coupling from the rest}

\subsection{The radial problem}

Take a spherical potential $V(r)$ and measure energy from the electron's rest energy. Let $P$ and $F$ be $r$ times the large and small radial components. With $D=d/dr+\kappa/r$, the Dirac equation is
\begin{align}
VP+c\left(-\frac{d}{dr}+\frac{\kappa}{r}\right)F&=\varepsilon P,\\
c\,DP+(V-2c^2)F&=\varepsilon F. \label{small}
\end{align}
Here $\kappa=-1$ for $s_{1/2}$, $+1$ for $p_{1/2}$ and $-2$ for $p_{3/2}$; in every case $\kappa(\kappa+1)=l(l+1)$.

Where $|\varepsilon-V|\ll2c^2$, equation \eqref{small} gives $F\approx DP/(2c)$. This suggests writing, without approximation, $F=D\phi/(2c)$ with a new function $\phi$ that is free to differ from $P$. The two equations are the stationarity conditions of
\begin{equation}
\int VP^2+2c\int F\,DP+\int(V-2c^2)F^2
\end{equation}
at fixed $\int(P^2+F^2)$. Inserting $F$ turns this expression into
\begin{equation}
\int VP^2+\int D\phi\,DP-\frac12\int(D\phi)^2+\frac{1}{4c^2}\int V(D\phi)^2, \label{functional}
\end{equation}
and the norm into $\int P^2+\int(D\phi)^2/(4c^2)$.

The nonrelativistic limit is a first check. For $c\to\infty$ the last term of \eqref{functional} and the second part of the norm vanish. Variation of $\phi$ then gives $D\phi=DP$, which leaves $\int VP^2+\frac12\int(DP)^2$. Expanding the square,
\begin{equation}
\int(DP)^2=\int\left[P'^2+\frac{\kappa(P^2)'}{r}+\frac{\kappa^2P^2}{r^2}\right]
=\int\left[P'^2+\frac{l(l+1)}{r^2}P^2\right]. \label{kin}
\end{equation}
The middle term was integrated by parts, $\int(P^2)'/r=\int P^2/r^2$, which turns $\kappa^2$ into $\kappa(\kappa+1)$. This is the Schr\"odinger kinetic energy, and it depends on $l$ alone.

\subsection{Where the spin enters}

By \eqref{kin}, and by its analogue for $\int D\phi\,DP$, all terms of \eqref{functional} and of the norm depend on $l$ alone, except the one that contains $V(D\phi)^2$. Spin-orbit coupling therefore sits in that term.

Its spin-free counterpart is $\int V|\nabla\chi|^2$ for the orbital $\chi=(\phi/r)Y_{lm}$. The radial part of the gradient contributes $r(\phi/r)'=\phi'-\phi/r$, and the angular part contributes $l(l+1)\phi^2/r^2$. The spin-free integrand is thus
\begin{equation}
V\left[\left(\phi'-\frac{\phi}{r}\right)^2+\frac{\kappa(\kappa+1)}{r^2}\phi^2\right].
\end{equation}
Subtract this from $V(D\phi)^2=V[\phi'^2+2\kappa\phi\phi'/r+\kappa^2\phi^2/r^2]$. The terms in $\phi'^2$ cancel. The coefficient of $\phi\phi'/r$ is $2\kappa+2$, and that of $\phi^2/r^2$ is $\kappa^2-1-\kappa^2-\kappa=-(\kappa+1)$. The difference is
\begin{equation}
(\kappa+1)V\left[\frac{(\phi^2)'}{r}-\frac{\phi^2}{r^2}\right]=(\kappa+1)V\left(\frac{\phi^2}{r}\right)'.
\end{equation}
For $l\ge1$ and a nucleus of finite size the function $\phi^2/r$ vanishes at the origin at least as $r^3$, so the boundary term is zero. (For a point nucleus the $p_{1/2}$ power drops to $2\sqrt{1-Z^2/c^2}+1$, about $2.0$ at $Z=118$, which still outweighs $V\propto1/r$.) Integration by parts gives the spin-orbit energy
\begin{equation}
W_{\rm so}=-\frac{\kappa+1}{4c^2}\int\frac{V'}{r}\,\phi^2\,dr. \label{so}
\end{equation}
The factor $-(\kappa+1)$ is the eigenvalue of $\boldsymbol\sigma\cdot\mathbf L$: $+1$ for $p_{3/2}$, $-2$ for $p_{1/2}$ and $0$ for $s_{1/2}$. An $s$ electron has no spin-orbit energy of its own. Dropping $W_{\rm so}$ defines the spin-free Dirac problem used below, which keeps the remaining, scalar, relativistic effects. The division is not unique: it is tied to the substitution $F=D\phi/(2c)$. Eliminating $F$ through \eqref{small} and then dropping the spin-dependent term gives a different spin-free problem, so what counts as scalar and what as spin-orbit is partly a matter of definition.

\subsection{The one-third rule and its failure}

In the spin-free problem $p_{1/2}$ and $p_{3/2}$ share one radial solution. Let $a=(4c^2)^{-1}\int V'\phi^2/r\,dr$ for that solution. It is positive, because the potential rises outwards. To first order the shifts are $+a$ and $-2a$, so $\Delta=3a$ and $p_{3/2}$ rises by one third of $\Delta$.

The second-order shift is quadratic in the factor $-(\kappa+1)$. Call it $(\kappa+1)^2b$. Then
\begin{equation}
\delta_{3/2}=a+b,\qquad \delta_{1/2}=-2a+4b,\qquad
\frac{\delta_{3/2}}{\Delta}=\frac{a+b}{3(a-b)}. \label{second}
\end{equation}
The sign of $b$ is not fixed in advance: coupling to lower-lying states pushes the level up, and coupling to higher ones pushes it down.

Solving both problems in the same frozen potential, that of the spin-free ground state, gives a rise of $0.395$ eV out of $\Delta=1.269$ eV for xenon, a fraction of $0.31$. For radon the fraction is $0.27$, and for oganesson it is $1.809/9.380=0.19$. All lie below one third, so in the second-order reading $b$ is negative and coupling to higher states wins. For xenon, $a+b=0.395$ eV and $2a-4b=1.269-0.395=0.874$ eV. Half the second equation is $a-2b=0.437$ eV. Subtracting it from the first gives $3b=-0.042$ eV, hence $b=-0.014$ eV and $a=0.409$ eV: a small correction. The same steps for oganesson give $b=-0.66$ eV and $a=2.47$ eV. With $|b|/a$ this large there is little reason to stop at second order, and the fitted values absorb higher orders. Evaluating the perturbation series directly in the same potential gives $a=2.20$ eV, $b=-0.47$ eV and a third-order coefficient of $+0.10$ eV. Of $b$, higher states contribute $-1.98$ eV, lower states $+1.36$ eV and negative-energy states $+0.15$ eV.

The orbitals tell the same story. The first-order energy uses one radial function for both $p$ levels, and $b$ comes from the change of that function under the coupling. To first order in the coupling this change moves the mean radius of oganesson's $7p$ orbital from $2.67$ bohr to $2.10$ bohr for $p_{1/2}$ and $2.95$ bohr for $p_{3/2}$. In the fully relativistic ground states the mean radii of $p_{1/2}$ and $p_{3/2}$ are $2.23$ and $2.35$ bohr in xenon, but $2.09$ and $2.97$ bohr in oganesson. There the outer orbital is larger by a factor $2.97/2.09=1.42$.

\section{Energies of the many-electron atom}

\subsection{The model}

The electrons are treated in the local density approximation (LDA), with Slater exchange and Perdew--Wang correlation. The density is spherical and not spin-polarised, so an open shell is represented by its average. Nuclei are Gaussian charge distributions with mass numbers 132, 222 and 294. Three Hamiltonians are used: nonrelativistic (nr), spin-free Dirac (sf) and full Dirac with the Coulomb interaction (full). In the first two, removing a ``$p_{3/2}$'' electron is the same as removing any $p$ electron, because both levels have the same density.

Let $\rho=\sum_if_i(P_i^2+F_i^2)$ be the radial density for occupations $f_i$, and let $v=v_H+v_{xc}$ be the potential due to the electrons. The sum $\sum_if_i\varepsilon_i$ contains the kinetic energy, the nuclear attraction and $\int\rho v$. Replacing the last by the actual interaction energy gives
\begin{equation}
E=\sum_if_i\varepsilon_i-\int\rho v\,dr+\frac12\int\rho v_H\,dr+\int\rho\,e_{xc}\,dr,
\end{equation}
where $e_{xc}$ is the exchange-correlation energy per electron. The factor one half is there because $\int\rho v_H$ counts each pair twice.

Two checks concern the numerical solution. For one electron at a point nucleus, the $1s$, $2p_{1/2}$ and $2p_{3/2}$ levels at $Z=54$ and the $2p_{3/2}$ level at $Z=118$ agree with the Sommerfeld formula to a relative error of at most $6\times10^{-7}$. For nonrelativistic neon the radial method gives $-128.22991$ hartree, and a separate three-dimensional calculation with the same functional gives $-128.22992$ hartree.

\subsection{Total energies and orbital energies}

The quantities in \eqref{cycle} are differences of separately converged energies:
\begin{align}
I&=E[np_{3/2}^3]-E[np_{3/2}^4],\\
X&=E[np_{3/2}^3(n+1)s^1]-E[np_{3/2}^4].
\end{align}
Orbital energies offer a second route. Let $f_i$ change by $df_i$. The orbitals relax, but each satisfies the one-electron equation, so to first order its relaxation changes $E$ by $f_i\varepsilon_i$ times the change of its norm, which is zero. What remains is the explicit dependence on $f_i$: the kinetic and nuclear energy of orbital $i$ plus its energy in $v$. Their sum is the orbital energy, so
\begin{equation}
\frac{dE}{df_i}=\varepsilon_i.
\end{equation}

Now transfer a charge $\lambda$ from $p_{3/2}$ to $s$. The slope is $g(\lambda)=\varepsilon_s-\varepsilon_p$, and $X$ is its integral from 0 to 1. Expand $g$ about the midpoint. The linear term integrates to zero, and the quadratic term contributes $\frac12g''\int_{-1/2}^{1/2}x^2dx=g''/24$. Therefore
\begin{equation}
X=g\!\left(\tfrac12\right)+\frac{g''(\tfrac12)}{24}+\dots \label{slater}
\end{equation}
This is Slater's transition state. For ionization the slope is $-\varepsilon_p$ alone.

At half transfer the orbital energies give $X=8.39$, $6.85$ and $4.63$ eV for Xe, Rn and Og, against $8.41$, $6.87$ and $4.64$ eV from total energies. For $I$ the two routes differ by about $0.04$ eV in each atom. Agreement within $0.1$ eV was required as a test. It shows that the small differences of large total energies are sound, but says nothing about the accuracy of the LDA, which both routes share.

The half occupation matters. In the neutral xenon atom $-\varepsilon_{p3/2}=7.99$ eV, while $I=12.26$ eV. The gap of $4.26$ eV is, to leading order, half the slope of $-\varepsilon_p$ with removed charge, which is then about $8.5$ eV per electron. In this functional the ground-state orbital energy is a poor substitute for the ionization energy.

\section{Which effect lowers the excitation}

Switching on the scalar effects first and spin-orbit coupling second gives
\begin{equation}
X_{\rm full}=X_{\rm nr}+\underbrace{(X_{\rm sf}-X_{\rm nr})}_{\text{scalar}}+\underbrace{(X_{\rm full}-X_{\rm sf})}_{\text{spin-orbit}}.
\end{equation}
In eV the terms are

\begin{center}
\begin{tabular}{lrrrr}
 & $X_{\rm nr}$ & scalar & spin-orbit & $X_{\rm full}$\\
Xe & 9.00 & $-0.15$ & $-0.44$ & 8.41\\
Rn & 8.37 & $-0.40$ & $-1.10$ & 6.87\\
Og & 7.69 & $-0.99$ & $-2.06$ & 4.64
\end{tabular}
\end{center}

The photon wavelengths corresponding to $X_{\rm full}$ are about 150, 180 and 270 nm. The self-consistent density changes at each stage, so each share includes the response of all electrons, and another order of switching would divide the total differently: for oganesson the first-order coefficient $a$ is $1.50$ eV on the nonrelativistic $7p$ orbital, against $2.20$ eV on the spin-free one.

From xenon to oganesson $X$ falls by $8.41-4.64=3.76$ eV (from unrounded values). Without relativity it would fall by $9.00-7.69=1.31$ eV. The scalar share grows by $0.99-0.15=0.84$ eV and the spin-orbit share by $2.06-0.44=1.62$ eV. On this path about 35\% of the fall is nonrelativistic, 22\% scalar and 43\% due to spin-orbit coupling. The last two figures depend on how the spin-free problem is defined. Eliminating $F$ with $F=c\,DP/(2c^2-V)$ (the zeroth-order regular approximation) leaves the full excitation energies unchanged within $0.01$ eV. Its spin-free version, however, gives oganesson a scalar share of about $-1.2$ eV and a spin-orbit share of about $-1.8$ eV, and divides the fall as 35\%, 28\% and 37\%. The fractions $\delta_{3/2}/\Delta$ become $0.29$, $0.24$ and $0.15$.

The two relativistic shares act at opposite ends of the transition. In oganesson the scalar effects raise $B$ by $1.11$ eV and $I$ by only $0.12$ eV, so they lower $X$ by $0.99$ eV through tighter binding of the $8s$ electron. By \eqref{nu}, $\nu$ falls from $\sqrt{13.6/3.39}=2.00$ to $\sqrt{13.6/4.50}=1.74$. The small change of $I$ may reflect a balance between direct relativistic binding of the $p$ electron and stronger screening by contracted inner shells. That is a conjecture, since the two were not separated.

Spin-orbit coupling does the reverse. It lowers $I$ by $2.04$ eV and changes $B$ by $0.02$ eV. By \eqref{so} the $s$ electron feels the coupling only through the changed density of the others, and here that effect nearly cancels. To first order, the contraction of $7p_{1/2}$ raises the $8s$ level by about $0.4$ eV and the expansion of $7p_{3/2}$ lowers it by about as much.

The success of estimate \eqref{envelope} for oganesson can now be traced. The one-third rule lowers $I$ by $3.13$ eV instead of $2.04$ eV, which makes the estimate too low by $1.09$ eV. The guess $\nu=2$ gives $B=3.40$ eV instead of $4.51$ eV, which makes it too high by $1.11$ eV. The neglected scalar rise of $I$ makes it too low by $0.12$ eV. The net error is $-1.09+1.11-0.12\approx-0.1$ eV. In xenon the one-third rule is good, nothing offsets the low value of $B$, and the estimate is too high by about $0.5$ eV.

\section{The other hole: $p_{1/2}$}

An electron can also be promoted from $p_{1/2}$. If the ground-state orbital splitting is used for the extra cost, the excitation lies near $X+\varepsilon_{3/2}-\varepsilon_{1/2}$. This ignores the different relaxation around the two holes; separately converged total energies give $9.81$, $10.84$ and $14.55$ eV for Xe, Rn and Og, higher than the estimates below by about $0.13$, $0.35$ and $0.74$ eV. For xenon the estimate gives $8.41+1.27=9.7$ eV, well below $I=12.3$ eV. For radon it gives $6.87+3.62=10.5$ eV against $I=10.9$ eV, and the relaxed value, $10.84$ eV, lies within $0.04$ eV of $I=10.87$ eV, too close for the model to decide. For oganesson it gives $4.64+9.17=13.8$ eV, far above $I=9.2$ eV. There a state with a $7p_{1/2}$ hole and an $8s$ electron has enough energy to fill the hole from $7p_{3/2}$ and eject the $8s$ electron. In this model the low excitations of oganesson therefore start from the four $7p_{3/2}$ electrons, and the six-electron $p$ shell has stopped acting as a unit.

\section{The model beside real atoms}

For xenon the measured lowest excitation and ionization energies are roughly $8.3$ and $12$ eV, and for radon roughly $6.8$ and $11$ eV. The model values, $8.4$ and $12.3$ eV, and $6.9$ and $10.9$ eV, are close to these. Oganesson has no measured spectrum, so its $4.6$ eV is a prediction of the model, and the agreement for the lighter atoms does not fix its error.

One uncertainty can be sized directly. Leaving out the correlation functional changes $X$ of oganesson from $4.64$ to $4.26$ eV, by 8\% of the full value. A shifted set of basis functions changes it by less than $0.001$ eV, so the correlation functional matters far more than this change of basis. A real $np_{3/2}^3(n+1)s^1$ configuration also has separate levels with total angular momentum $J=1$ and $J=2$, of which the spherical model gives an average. Allowing the $s$ electron alone to be spin-polarised would lower $X$ by about $0.1$ eV in each atom. The $J$ splitting, the self-interaction error of the LDA, the Breit interaction, quantum-electrodynamic shifts and relativistic corrections to the functional have not been sized here. The second decimal of the energies serves to compare the three Hamiltonians within one model; as a prediction for the real atom, the oganesson value is uncertain by at least a few tenths of an eV. The numerical output gives the individual energies.

\section*{Computed values}
\begin{verbatim}
Sommerfeld test, largest relative error: 5.9e-07
Ne total energy, radial / 3D: -128.22991 / -128.22992 hartree
LDA energies in eV: I ionization, X excitation, B binding of s
Xe nr   I=12.715 X=8.999 B=3.716
Xe sf   I=12.703 X=8.846 B=3.858
Xe full I=12.258 X=8.406 B=3.852
Xe transition state: I=12.217 X=8.388 eV
Xe frozen potential: splitting=1.269 eV, p3/2 rise=0.395 eV, fraction=0.311
Rn nr   I=11.953 X=8.365 B=3.589
Rn sf   I=11.986 X=7.970 B=4.016
Rn full I=10.873 X=6.866 B=4.007
Rn transition state: I=10.835 X=6.849 eV
Rn frozen potential: splitting=3.637 eV, p3/2 rise=0.985 eV, fraction=0.271
Og nr   I=11.077 X=7.690 B=3.387
Og sf   I=11.197 X=6.699 B=4.498
Og full I=9.157 X=4.643 B=4.514
Og transition state: I=9.120 X=4.633 eV
Og frozen potential: splitting=9.380 eV, p3/2 rise=1.809 eV, fraction=0.193
Relativistic changes in eV (scalar: sf - nr; spin-orbit: full - sf)
Xe scalar     dI=-0.012 dX=-0.154 dB=+0.142
Xe spin-orbit dI=-0.446 dX=-0.440 dB=-0.006
Rn scalar     dI=+0.033 dX=-0.395 dB=+0.428
Rn spin-orbit dI=-1.113 dX=-1.104 dB=-0.009
Og scalar     dI=+0.120 dX=-0.991 dB=+1.111
Og spin-orbit dI=-2.040 dX=-2.056 dB=+0.016
Ground-state np orbitals, full Dirac
Xe e(p1/2)=-9.263 e(p3/2)=-7.994 eV, mean r: 2.228, 2.351 bohr
Rn e(p1/2)=-10.576 e(p3/2)=-6.956 eV, mean r: 2.228, 2.594 bohr
Og e(p1/2)=-14.867 e(p3/2)=-5.702 eV, mean r: 2.089, 2.969 bohr
Og X with exchange only: 4.260 eV
Og X change with shifted basis: -0.00030 eV
\end{verbatim}
